# Decay-plane distribution and spin-momentum correlations of aligned orthopositronium: a program that tests the result

```python
"""Three-photon decay of orthopositronium at rest, lowest-order QED.

Result under test: with N the unit normal of the decay plane and S the spin,
    W(N) = (3/(16 pi)) * (2 - <(S.N)^2>)
after averaging over rotations of the photon triangle in its own plane.
Also tested: which spin-momentum correlations are allowed by P and naive T
(T reverses momenta and spin without exchanging initial and final states).
Symbols: m = hbar = c = 1 in amplitudes; n_a photon directions, omega_a
energies; V_i amplitude for Cartesian spin polarization i;
T_ij = sum over helicities of V_i V_j*; body axes x = n1, y = N x n1, z = N.
Test couplings: g (magnetic dipole), h (electric dipole), Hermitian if real;
an imaginary value stands for an absorptive phase.
"""
from itertools import permutations, product
import numpy as np
from scipy import constants as sc
from scipy.integrate import dblquad
from scipy.linalg import expm, solve_continuous_lyapunov

rng = np.random.default_rng(7)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
unit4 = np.eye(4)
gamma0 = np.diag([1, 1, -1, -1]).astype(complex)
gammas = [np.kron(np.array([[0, 1], [-1, 0]]), s) for s in pauli]
gamma5 = np.kron(np.array([[0, 1], [1, 0]]), np.eye(2)).astype(complex)
metric = np.diag([1.0, -1.0, -1.0, -1.0])
# electron-positron spin projectors at rest, relativistic norm 2m
ortho = np.array([(unit4 + gamma0) @ gi for gi in gammas]) / np.sqrt(2)
para = (unit4 + gamma0) @ gamma5 / np.sqrt(2)


def slash(p):
    return p[0] * gamma0 - sum(p[i + 1] * gammas[i] for i in range(3))


def helicity_vector(n, lam):
    trial = np.eye(3)[np.argmin(abs(n))]
    a = np.cross(trial, n)
    a = a / np.linalg.norm(a)
    return (a + 1j * lam * np.cross(n, a)) / np.sqrt(2)


def line_matrix(momenta, helicities, g=0.0, h=0.0):
    """Sum of all photon orderings on the electron line, charge removed."""
    four, vertices = [], []
    for k, lam in zip(momenta, helicities):
        w = np.linalg.norm(k)
        four.append(np.r_[w, k])
        e = slash(np.r_[0, helicity_vector(k / w, lam).conj()])
        f = slash(four[-1]) @ e
        vertices.append(e + g * f + 1j * h * f @ gamma5)
    total = np.zeros((4, 4), complex)
    for order in permutations(range(len(momenta))):
        q = np.array([1.0, 0, 0, 0])
        chain = vertices[order[0]]
        for previous, following in zip(order, order[1:]):
            q = q - four[previous]
            propagator = (slash(q) + unit4) / (q @ metric @ q - 1)
            chain = vertices[following] @ propagator @ chain
        total += chain
    return total


def photon_momenta(energies, axes=np.eye(3)):
    w1, w2, w3 = energies
    c = 1 - 2 * (1 - w3) / (w1 * w2)
    k1 = w1 * np.array([1.0, 0, 0])
    k2 = w2 * np.array([c, np.sqrt(1 - c * c), 0])
    return np.array([k1, k2, -k1 - k2]) @ axes.T


def decay_tensor(momenta, g=0.0, h=0.0):
    tensor = np.zeros((3, 3), complex)
    for hel in product((1, -1), repeat=3):
        line = line_matrix(momenta, hel, g, h)
        v = np.einsum('ab,iba->i', line, ortho)
        tensor += np.outer(v, v.conj())
    return tensor


# --- decay tensor from Feynman diagrams against the closed form
energy_sets = [(0.9, 0.7, 0.4), (0.8, 0.65, 0.55), (0.97, 0.83, 0.20)]
trace_ratios = []
for energies in energy_sets:
    ks = photon_momenta(energies)
    ns = ks / np.linalg.norm(ks, axis=1)[:, None]
    closed = np.zeros((3, 3))
    for a in range(3):
        b, c = (a + 1) % 3, (a + 2) % 3
        closed += 8 * (1 - ns[b] @ ns[c])**2 * (np.eye(3) - np.outer(ns[a], ns[a]))
    tensor = decay_tensor(ks)
    assert np.allclose(tensor, closed, rtol=1e-9, atol=1e-9)
    w = np.array(energies)
    shape = np.sum(((1 - w) * w / np.prod(w))**2)
    trace_ratios.append(np.trace(tensor).real / shape)
assert np.ptp(trace_ratios) < 1e-8
for hel in ((1, 1, 1), (-1, -1, -1)):
    line = line_matrix(photon_momenta(energy_sets[0]), hel)
    assert np.max(abs(np.einsum('ab,iba->i', line, ortho))) < 1e-10

# --- normal distribution for arbitrary spin states, orientations, energies
spherical = np.array([[-1, -1j, 0], [0, 0, np.sqrt(2)], [1, -1j, 0]]) / np.sqrt(2)
sx = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]]) / np.sqrt(2)
sy = np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]]) / np.sqrt(2)
spin = np.array([sx, sy, np.diag([1, 0, -1])])


def random_state():
    c = rng.normal(size=3) + 1j * rng.normal(size=3)
    return c / np.linalg.norm(c)


def normal_density(state, normal, energies):
    """4 pi W(N), from diagrams averaged over the in-plane angle."""
    eps = state @ spherical
    u = np.cross(np.eye(3)[np.argmin(abs(normal))], normal)
    u = u / np.linalg.norm(u)
    v = np.cross(normal, u)
    values = []
    for psi in 2 * np.pi * np.arange(5) / 5:
        x = np.cos(psi) * u + np.sin(psi) * v
        axes = np.column_stack([x, np.cross(normal, x), normal])
        t = decay_tensor(photon_momenta(energies, axes))
        values.append((eps @ t @ eps.conj()).real / (np.trace(t).real / 3))
    return np.mean(values)


for energies in energy_sets:
    for _ in range(3):
        state = random_state()
        normal = rng.normal(size=3)
        normal /= np.linalg.norm(normal)
        sn = np.einsum('i,iab->ab', normal, spin)
        expected = 0.75 * (2 - (state.conj() @ sn @ sn @ state).real)
        assert abs(normal_density(state, normal, energies) - expected) < 1e-9

angular_rows = []
for degrees in (0, 30, 60, 90):
    th = np.radians(degrees)
    normal = np.array([np.sin(th), 0, np.cos(th)])
    d1, d0, dm = [normal_density(s, normal, energy_sets[0]) for s in np.eye(3)]
    assert abs(d0 - 0.75 * (1 + np.cos(th)**2)) < 1e-9
    assert max(abs(np.array([d1, dm]) - 0.375 * (3 - np.cos(th)**2))) < 1e-9
    angular_rows.append((degrees, d0, d1))

# --- P and naive T signs of all correlations, from transformed vectors
names = ['S.x', 'S.y', 'S.N', '(S.x)(S.N)', '(S.y)(S.N)',
         '(S.x)(S.y)', '(S.x)^2', '(S.y)^2', '(S.N)^2']


def operator_values(n1, n2, s):
    normal = np.cross(n1, n2)
    normal = normal / np.linalg.norm(normal)
    a, b, c = s @ n1, s @ np.cross(normal, n1), s @ normal
    return np.array([a, b, c, a * c, b * c, a * b, a * a, b * b, c * c])


n1, n2, s = rng.normal(size=(3, 3))
n1, n2 = n1 / np.linalg.norm(n1), n2 / np.linalg.norm(n2)
base = operator_values(n1, n2, s)
p_sign = np.rint(operator_values(-n1, -n2, s) / base).astype(int)
t_sign = np.rint(operator_values(-n1, -n2, -s) / base).astype(int)


def coefficients(tensor):
    """Coefficients of the nine correlations, relative to unpolarized rate."""
    t = tensor / (np.trace(tensor).real / 3)
    return np.array([t[1, 2].imag, t[2, 0].imag, t[0, 1].imag,
                     -2 * t[0, 2].real, -2 * t[1, 2].real, -2 * t[0, 1].real,
                     -t[0, 0].real, -t[1, 1].real, -t[2, 2].real])


# completeness of the spin decomposition, with all classes switched on
example = photon_momenta(energy_sets[0])
tensor = decay_tensor(example, g=0.05j, h=0.05 + 0.04j)
for _ in range(4):
    state = random_state()
    eps = state @ spherical
    sv = np.array([(state.conj() @ m @ state).real for m in spin])
    q = np.array([[(state.conj() @ (a @ b + b @ a) @ state).real / 2
                   for b in spin] for a in spin]) - 2 * np.eye(3) / 3
    moments = np.r_[sv, q[0, 2], q[1, 2], q[0, 1], np.diag(q)]
    direct = (eps @ tensor @ eps.conj()).real / (np.trace(tensor).real / 3)
    assert abs(direct - 1 - coefficients(tensor) @ moments) < 1e-9

# --- dynamical test of the classification
strength = 0.05
models = [('QED only', 0, 0, {(1, 1)}),
          ('real g', strength, 0, {(1, 1)}),
          ('imaginary g', 1j * strength, 0, {(1, 1), (1, -1)}),
          ('real h', 0, strength, {(1, 1), (-1, -1)}),
          ('imaginary h', 0, 1j * strength, {(1, 1), (-1, 1)})]
model_rows = []
for label, g, h, allowed in models:
    coef = coefficients(decay_tensor(example, g, h))
    for cls in product((1, -1), repeat=2):
        size = np.max(abs(coef[(p_sign == cls[0]) & (t_sign == cls[1])]))
        assert size > 1e-4 if cls in allowed else size < 1e-10
    model_rows.append((label, coef))

# --- charge conjugation: forbidden channels vanish, also with the dipoles
back_to_back = np.array([[0.0, 0.6, 0.8], [0.0, -0.6, -0.8]])
para_two_photon = 0.0
for hel in product((1, -1), repeat=2):
    line = line_matrix(back_to_back, hel, 0.05, 0.04)
    assert np.max(abs(np.einsum('ab,iba->i', line, ortho))) < 1e-10
    para_two_photon += abs(np.trace(line_matrix(back_to_back, hel) @ para))**2
for hel in product((1, -1), repeat=3):
    assert abs(np.trace(line_matrix(example, hel, 0.05, 0.04) @ para)) < 1e-10

# --- absolute rates from the amplitudes, and the hyperfine splitting
alpha = sc.fine_structure
frequency = sc.m_e * sc.c**2 / sc.hbar
one_term, _ = dblquad(lambda x2, x1: ((1 - x1) / (x2 * (2 - x1 - x2)))**2,
                      0, 1, lambda x1: 1 - x1, lambda x1: 1,
                      epsabs=1e-8, epsrel=1e-8)
energy_integral = 3 * one_term
assert abs(energy_integral - (np.pi**2 - 9)) < 1e-6
density = alpha**3 / (8 * np.pi)
charge2 = 4 * np.pi * alpha
rate_o = density / 4 / 6 * charge2**3 / (32 * np.pi**3)
rate_o *= trace_ratios[0] / 3 * energy_integral
rate_p = density / 4 / 2 * charge2**2 / (8 * np.pi) * para_two_photon
assert np.isclose(rate_o, 2 * (np.pi**2 - 9) * alpha**6 / (9 * np.pi), rtol=1e-5)
assert np.isclose(rate_p, alpha**5 / 2, rtol=1e-9)
current = abs(np.trace(gammas[2] @ ortho[2]))**2
annihilation_shift = density * charge2 * current / (4 * 4)
contact_shift = 4 * (2 * np.pi * alpha / 3) * density
splitting = contact_shift + annihilation_shift
assert np.isclose(splitting, 7 * alpha**4 / 12, rtol=1e-9)

# --- magnetic quenching example, rates in 1/ns
gam_o, gam_p, delta = np.array([rate_o, rate_p, splitting]) * frequency * 1e-9
field = 0.4
mu_b = sc.physical_constants['Bohr magneton'][0]
coupling = 2 * mu_b * field / sc.hbar * 1e-9
phi = 0.5 * np.arctan(2 * coupling / delta)
gam_mixed = np.cos(phi)**2 * gam_o + np.sin(phi)**2 * gam_p
ham = np.array([[delta - 0.5j * gam_o, coupling], [coupling, -0.5j * gam_p]])
widths = -2 * np.linalg.eigvals(ham).imag
assert np.isclose(min(widths), gam_mixed, rtol=1e-3)
population_integral = solve_continuous_lyapunov(-1j * ham, -np.eye(2))
gate_rows = []
for start in (0.0, 100.0):
    yield_1 = np.exp(-gam_o * start)
    yield_0 = np.cos(phi)**2 * gam_o / gam_mixed * np.exp(-gam_mixed * start)
    u = expm(-1j * ham * start)
    evolved = gam_o * (u @ population_integral @ u.conj().T)[0, 0].real
    assert np.isclose(evolved, yield_0, rtol=2e-3)
    align = 2 * (yield_1 - yield_0) / (2 * yield_1 + yield_0)
    w0, w90 = 1 - align / 4, 1 + align / 8
    pops = np.array([yield_1, yield_0, yield_1]) / (2 * yield_1 + yield_0)
    direct = [sum(p * normal_density(st, n, energy_sets[1])
                  for p, st in zip(pops, np.eye(3)))
              for n in (np.array([0.0, 0, 1]), np.array([1.0, 0, 0]))]
    assert np.allclose(direct, [w0, w90], atol=1e-9)
    gate_rows.append((start, yield_0 / yield_1, align, w0, w90))

# --- output
print('photon energies (m c^2):', *energy_sets[0])
dirs = example / np.linalg.norm(example, axis=1)[:, None]
for a, b in ((0, 1), (1, 2), (0, 2)):
    print(f'angle between photons {a+1},{b+1} (deg): '
          f'{np.degrees(np.arccos(dirs[a] @ dirs[b])):.2f}')
t = decay_tensor(example).real
t = t / np.trace(t)
print('T/Tr T (dimensionless) xx, yy, NN, xy: '
      f'{t[0,0]:.4f} {t[1,1]:.4f} {t[2,2]:.4f} {t[0,1]:.4f}')
print('4 pi W (dimensionless): theta (deg), m=0, m=+1 or -1')
for row in angular_rows:
    print(f'  {row[0]:3d}  {row[1]:.4f}  {row[2]:.4f}')
print('signs: correlation, C, P, T, CPT (C = +1: S and k unchanged)')
for name, p, tt in zip(names, p_sign, t_sign):
    print(f'  {name:12s} +1 {p:+d} {tt:+d} {p*tt:+d}')
print(f'test coupling size |g| or |h| (1/m): {strength}')
print('coefficients relative to unpolarized rate (dimensionless):')
print('  model: S.x, S.y, S.N, (S.x)(S.N), (S.y)(S.N)')
for label, coef in model_rows:
    shown = np.where(abs(coef[:5]) < 1e-10, 0.0, coef[:5])
    print(f'  {label:12s}', *[f'{x:+.5f}' for x in shown])
print(f'energy integral (dimensionless): {energy_integral:.6f}')
print(f'ortho rate, lowest order (1/us): {gam_o*1e3:.4f}')
print(f'para rate, lowest order (1/ns): {gam_p:.4f}')
print(f'hyperfine splitting, lowest order (GHz): {delta/(2*np.pi):.2f}')
print(f'magnetic field (T): {field}')
print(f'mixing parameter tan(2 phi): {2*coupling/delta:.5f}')
print(f'para admixture sin^2(phi): {np.sin(phi)**2:.6f}')
print(f'm=+1 or -1 lifetime (ns): {1/gam_o:.2f}')
print(f'mixed m=0 lifetime (ns): {1/gam_mixed:.2f}')
for start, ratio, align, w0, w90 in gate_rows:
    print(f'events after {start:.0f} ns: yield m=0 / yield m=+1: {ratio:.4f}')
    print(f'  alignment A: {align:.4f}; 4 pi W at 0, 90 deg: {w0:.4f} {w90:.4f}')
    print(f'  ratio W(90 deg)/W(0): {w90/w0:.4f}')
print('PASS')
```

Printed output:

```
photon energies (m c^2): 0.9 0.7 0.4
angle between photons 1,2 (deg): 154.79
angle between photons 2,3 (deg): 73.40
angle between photons 1,3 (deg): 131.81
T/Tr T (dimensionless) xx, yy, NN, xy: 0.1821 0.3179 0.5000 -0.0529
4 pi W (dimensionless): theta (deg), m=0, m=+1 or -1
    0  1.5000  0.7500
   30  1.3125  0.8438
   60  0.9375  1.0312
   90  0.7500  1.1250
signs: correlation, C, P, T, CPT (C = +1: S and k unchanged)
  S.x          +1 -1 +1 -1
  S.y          +1 -1 +1 -1
  S.N          +1 +1 -1 -1
  (S.x)(S.N)   +1 -1 -1 +1
  (S.y)(S.N)   +1 -1 -1 +1
  (S.x)(S.y)   +1 +1 +1 +1
  (S.x)^2      +1 +1 +1 +1
  (S.y)^2      +1 +1 +1 +1
  (S.N)^2      +1 +1 +1 +1
test coupling size |g| or |h| (1/m): 0.05
coefficients relative to unpolarized rate (dimensionless):
  model: S.x, S.y, S.N, (S.x)(S.N), (S.y)(S.N)
  QED only     +0.00000 +0.00000 +0.00000 +0.00000 +0.00000
  real g       +0.00000 +0.00000 +0.00000 +0.00000 +0.00000
  imaginary g  +0.00000 +0.00000 +0.00544 +0.00000 +0.00000
  real h       +0.00000 +0.00000 +0.00000 -0.02356 +0.00369
  imaginary h  -0.01163 -0.01488 +0.00000 +0.00000 +0.00000
energy integral (dimensionless): 0.869604
ortho rate, lowest order (1/us): 7.2112
para rate, lowest order (1/ns): 8.0325
hyperfine splitting, lowest order (GHz): 204.39
magnetic field (T): 0.4
mixing parameter tan(2 phi): 0.10957
para admixture sin^2(phi): 0.002974
m=+1 or -1 lifetime (ns): 138.67
mixed m=0 lifetime (ns): 32.17
events after 0 ns: yield m=0 / yield m=+1: 0.2313
  alignment A: 0.6890; 4 pi W at 0, 90 deg: 0.8278 1.0861
  ratio W(90 deg)/W(0): 1.3121
events after 100 ns: yield m=0 / yield m=+1: 0.0213
  alignment A: 0.9685; 4 pi W at 0, 90 deg: 0.7579 1.1211
  ratio W(90 deg)/W(0): 1.4792
PASS
```
